# The photoelectric laws from a classical wave and a quantum atom: verification in Python

```python
"""
Photoelectric laws from a CLASSICAL wave acting on a QUANTUM atom.
Model (Hartree units): H = p^2/2 - kappa*delta(x) + x*F(t), I = kappa^2/2.
Results under test, for F(t) = F exp(-t^2/(2 tau^2)) cos(omega t):
  photoelectron line at E = omega - I,
  yield P = Gamma*tau*sqrt(pi), Gamma = F^2 kappa^3 k/(2 omega^4),
  k = sqrt(2(omega - I)); order-F^2 yield strongly suppressed once omega
  lies below I by much more than 1/tau.
For a wave switched on suddenly at omega = 0.9, P approaches Gamma*t within
a few optical periods, with no intensity-dependent accumulation delay.
The reference side is a grid solution of the full time-dependent
Schroedinger equation, which uses none of these formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, expm, solve_banded

kappa = 1.0
binding = kappa**2 / 2
tau = 20.0
field_0 = 0.01


def dipole(k):
    """Matrix element of x between bound state and odd continuum state."""
    return 4 * kappa**1.5 * k / (np.sqrt(np.pi) * (kappa**2 + k**2)**2)


def rate(omega, field):
    """Ionization rate in a steady weak wave above threshold."""
    k = np.sqrt(2 * (omega - binding))
    return field**2 * kappa**3 * k / (2 * omega**4)


# Matrix element from its defining integral, and completeness of the states
for k_test in (0.4, 0.9, 1.7):
    integral = quad(lambda s: s * np.sin(k_test * s) * np.exp(-kappa * s),
                    0, 50, limit=200)[0]
    direct = 2 * np.sqrt(kappa / np.pi) * integral
    assert abs(direct - dipole(k_test)) < 1e-7
x2_direct = 2 * kappa * quad(lambda s: s**2 * np.exp(-2 * kappa * s),
                             0, 50)[0]
x2_continuum = quad(lambda k: dipole(k)**2, 0, np.inf)[0]
assert abs(x2_direct - x2_continuum) < 1e-7

# Grid atom: the delta well is one deep site
h, half_box, dt = 0.1, 200.0, 0.1
half_count = round(half_box / h)
x = h * np.arange(-half_count, half_count + 1)
diagonal = np.full(x.size, 1 / h**2)
diagonal[half_count] -= kappa / h
off = np.full(x.size - 1, -0.5 / h**2)
levels, vectors = eigh_tridiagonal(diagonal, off, select='i',
                                   select_range=(0, 1))
ground = vectors[:, 0]
assert abs(levels[0] + binding) < 0.003   # grid error of order h^2
assert levels[1] > 0                      # only one bound state


def ionized_part(psi):
    return psi - ground * np.dot(ground, psi)


def propagate(field, t_start, t_end, record=False):
    """Crank-Nicolson evolution from the bound state."""
    psi = ground.astype(complex)
    bands = np.zeros((3, x.size), complex)
    bands[0, 1:] = 0.5j * dt * off
    bands[2, :-1] = 0.5j * dt * off
    history = []
    for n in range(round((t_end - t_start) / dt)):
        f_mid = field(t_start + (n + 0.5) * dt)
        bands[1] = 1 + 0.5j * dt * (diagonal + x * f_mid)
        psi = 2 * solve_banded((1, 1), bands, psi,
                               check_finite=False) - psi
        if record:
            history.append(np.linalg.norm(ionized_part(psi))**2)
    return (psi, np.array(history)) if record else psi


energies = np.arange(0.02, 1.1, 0.001)
momenta = np.sqrt(2 * energies)
odd_waves = np.sin(np.outer(momenta, x)) * np.sqrt(h / np.pi)


def pulse_run(omega, field):
    """Yield, odd-state part of dP/dE and energy gained from the wave."""
    psi = propagate(lambda t: field * np.exp(-t**2 / (2 * tau**2))
                    * np.cos(omega * t), -4 * tau, 4 * tau)
    out = ionized_part(psi)
    h_out = diagonal * out
    h_out[:-1] += off * out[1:]
    h_out[1:] += off * out[:-1]
    yield_ = np.linalg.norm(out)**2
    gain = np.vdot(out, h_out).real - levels[0] * yield_
    spectrum = np.abs(odd_waves @ out)**2 / momenta
    return yield_, spectrum, gain


# Energy law, yield and energy balance above threshold
omegas = np.array([0.7, 0.9, 1.1, 1.3])
runs = [pulse_run(w, field_0) for w in omegas]
yields = np.array([r[0] for r in runs])
peaks = np.array([energies[np.argmax(r[1])] for r in runs])
gains = np.array([r[2] for r in runs]) / yields
predicted = rate(omegas, field_0) * tau * np.sqrt(np.pi)
slope, intercept = np.polyfit(omegas, peaks, 1)
# Finite pulse width and grid spacing shift lines by a few 0.001
assert np.max(np.abs(peaks - (omegas - binding))) < 0.01
assert abs(slope - 1) < 0.02 and abs(intercept + binding) < 0.02
assert np.max(np.abs(yields / predicted - 1)) < 0.03
assert np.max(np.abs(gains / omegas - 1)) < 0.02

# Whole line shape at one frequency
mismatch = energies + binding - omegas[1]
line = (field_0**2 / 4 * dipole(momenta)**2 / momenta
        * 2 * np.pi * tau**2 * np.exp(-(mismatch * tau)**2))
line_error = np.max(np.abs(runs[1][1] - line)) / np.max(line)
assert line_error < 0.1   # small line shift relative to a narrow line

# Doubling the field above and below threshold
yield_double, spectrum_double, _ = pulse_run(omegas[1], 2 * field_0)
peak_double = energies[np.argmax(spectrum_double)]
power_above = np.log2(yield_double / yields[1])
assert abs(power_above - 2) < 0.03
assert abs(peak_double - peaks[1]) < 0.003
omega_low = 0.3
low_1 = pulse_run(omega_low, field_0)[0]
low_2 = pulse_run(omega_low, 2 * field_0)[0]
power_below = np.log2(low_2 / low_1)
assert abs(power_below - 4) < 0.2
assert low_1 < 0.01 * yields[0]

# Prompt growth after a sudden switch-on, at two field strengths
omega_s = 0.9
period = 2 * np.pi / omega_s
weak = field_0 / 10
_, p_strong = propagate(lambda t: field_0 * np.cos(omega_s * t),
                        0, 12 * period, True)
_, p_weak = propagate(lambda t: weak * np.cos(omega_s * t),
                      0, 12 * period, True)
times = dt * np.arange(1, p_strong.size + 1)
scaled_s, scaled_w = p_strong / field_0**2, p_weak / weak**2
course_difference = np.max(np.abs(scaled_s - scaled_w)) / scaled_w.max()
assert course_difference < 0.02
late = times > 4 * period
growth, offset = np.polyfit(times[late], scaled_w[late], 1)
delay = -offset / growth
gamma_scaled = rate(omega_s, 1.0)
assert abs(growth / gamma_scaled - 1) < 0.05
assert abs(delay) < period
p_one_period = np.interp(period, times, p_strong)
p_ten_periods = np.interp(10 * period, times, p_strong)

# First event among many independent atoms: repeated small chances
rng = np.random.default_rng(1)
chance, group = 1e-4, 50
first = rng.geometric(chance, size=(20000, group)).min(axis=1)
assert abs(first.mean() * chance * group - 1) < 0.04

# Two atoms in one prescribed wave: joint probability is a product
h_atom = np.diag([0.0, 0.6, 1.0])
x_atom = np.array([[0, 1, 0.3], [1, 0, 0.7], [0.3, 0.7, 0]])
one = np.eye(3)
single = np.array([1, 0, 0], complex)
pair = np.kron(single, single)
for n in range(200):
    h_now = h_atom + 0.1 * np.cos(0.6 * (n + 0.5) * 0.1) * x_atom
    single = expm(-0.1j * h_now) @ single
    h_pair = np.kron(h_now, one) + np.kron(one, h_now)
    pair = expm(-0.1j * h_pair) @ pair
p_single = 1 - abs(single[0])**2
p_joint = np.sum(np.abs(pair.reshape(3, 3)[1:, 1:])**2)
assert p_single > 0.05 and abs(p_joint - p_single**2) < 1e-9

# Weak lamp in SI units
pc = const.physical_constants
hartree_j = pc['Hartree energy'][0]
hartree_ev = pc['Hartree energy in eV'][0]
time_s = pc['atomic unit of time'][0]
field_unit = pc['atomic unit of electric field'][0]
bohr_m = pc['Bohr radius'][0]
intensity, atoms = 1.0, 1e15
field_si = np.sqrt(2 * intensity / (const.epsilon_0 * const.c))
gamma_si = rate(omega_s, field_si / field_unit) / time_s
wait_first = 1 / (atoms * gamma_si)
area = np.pi * (bohr_m / kappa)**2
wait_naive = binding * hartree_j / (intensity * area)
assert wait_first < 1e-6 * wait_naive

print(f"kappa = {kappa:.1f} a.u.")
print(f"binding energy I = {binding:.3f} hartree")
print(f"I converted = {binding * hartree_ev:.3f} eV")
print(f"grid binding energy = {-levels[0]:.5f} hartree")
print(f"<x^2> direct = {x2_direct:.6f} bohr^2")
print(f"<x^2> from continuum sum = {x2_continuum:.6f} bohr^2")
print(f"pulse tau = {tau:.1f} a.u. of time")
print(f"field amplitude F = {field_0:.3f} a.u.")
for w, e, y, p, g in zip(omegas, peaks, yields, predicted, gains):
    print(f"omega = {w:.1f} hartree: omega - I = {w - binding:.3f} hartree")
    print(f"  grid peak energy = {e:.3f} hartree")
    print(f"  yield grid = {y:.4e}, formula = {p:.4e} (no unit)")
    print(f"  energy gain per ionization = {g:.4f} hartree")
print(f"slope of peak energy against omega = {slope:.4f} (no unit)")
print(f"intercept = {intercept:.4f} hartree")
print(f"line-shape error / peak, omega 0.9 = {line_error:.3f} (no unit)")
print(f"peak at doubled F, omega 0.9 = {peak_double:.3f} hartree")
print(f"yield at doubled F, omega 0.9 = {yield_double:.4e} (no unit)")
print(f"power of F above threshold = {power_above:.3f} (no unit)")
print(f"frequency below threshold = {omega_low:.1f} hartree")
print(f"yield there at F = {low_1:.3e} (no unit)")
print(f"yield there at 2F = {low_2:.3e} (no unit)")
print(f"power of F below threshold = {power_below:.3f} (no unit)")
print(f"sudden wave: omega = {omega_s:.1f} hartree")
print(f"optical period = {period:.3f} a.u. of time")
print(f"P after 1 period = {p_one_period:.3e} (no unit)")
print(f"P after 10 periods = {p_ten_periods:.3e} (no unit)")
print(f"growth rate / F^2, grid = {growth:.4f} a.u.")
print(f"growth rate / F^2, formula = {gamma_scaled:.4f} a.u.")
print(f"delay from straight-line fit = {delay:.2f} a.u. of time")
print(f"weaker test field = {weak:.4f} a.u.")
print(f"time-course difference = {course_difference:.4f} (no unit)")
print(f"two atoms: single P = {p_single:.5f} (no unit)")
print(f"two atoms: joint P = {p_joint:.5f} (no unit)")
print(f"lamp intensity = {intensity:.1f} W/m^2")
print(f"lamp field amplitude = {field_si:.2f} V/m")
print(f"rate per atom = {gamma_si:.3e} 1/s")
print(f"number of atoms = {atoms:.0e} (no unit)")
print(f"mean wait for first electron = {wait_first:.2e} s")
print(f"naive accumulation time = {wait_naive:.0f} s")
print("success")
```

Printed output:

```
kappa = 1.0 a.u.
binding energy I = 0.500 hartree
I converted = 13.606 eV
grid binding energy = 0.49876 hartree
<x^2> direct = 0.500000 bohr^2
<x^2> from continuum sum = 0.500000 bohr^2
pulse tau = 20.0 a.u. of time
field amplitude F = 0.010 a.u.
omega = 0.7 hartree: omega - I = 0.200 hartree
  grid peak energy = 0.197 hartree
  yield grid = 4.6582e-03, formula = 4.6689e-03 (no unit)
  energy gain per ionization = 0.6962 hartree
omega = 0.9 hartree: omega - I = 0.400 hartree
  grid peak energy = 0.398 hartree
  yield grid = 2.4183e-03, formula = 2.4163e-03 (no unit)
  energy gain per ionization = 0.8962 hartree
omega = 1.1 hartree: omega - I = 0.600 hartree
  grid peak energy = 0.599 hartree
  yield grid = 1.3244e-03, formula = 1.3262e-03 (no unit)
  energy gain per ionization = 1.0968 hartree
omega = 1.3 hartree: omega - I = 0.800 hartree
  grid peak energy = 0.800 hartree
  yield grid = 7.8206e-04, formula = 7.8499e-04 (no unit)
  energy gain per ionization = 1.2975 hartree
slope of peak energy against omega = 1.0050 (no unit)
intercept = -0.5065 hartree
line-shape error / peak, omega 0.9 = 0.033 (no unit)
peak at doubled F, omega 0.9 = 0.398 hartree
yield at doubled F, omega 0.9 = 9.6403e-03 (no unit)
power of F above threshold = 1.995 (no unit)
frequency below threshold = 0.3 hartree
yield there at F = 9.535e-06 (no unit)
yield there at 2F = 1.517e-04 (no unit)
power of F below threshold = 3.992 (no unit)
sudden wave: omega = 0.9 hartree
optical period = 6.981 a.u. of time
P after 1 period = 3.682e-04 (no unit)
P after 10 periods = 4.647e-03 (no unit)
growth rate / F^2, grid = 0.6767 a.u.
growth rate / F^2, formula = 0.6816 a.u.
delay from straight-line fit = 0.45 a.u. of time
weaker test field = 0.0010 a.u.
time-course difference = 0.0027 (no unit)
two atoms: single P = 0.66425 (no unit)
two atoms: joint P = 0.44123 (no unit)
lamp intensity = 1.0 W/m^2
lamp field amplitude = 27.45 V/m
rate per atom = 8.030e-05 1/s
number of atoms = 1e+15 (no unit)
mean wait for first electron = 1.25e-11 s
naive accumulation time = 248 s
success
```
